# Silicon's Conduction Valley from a Local Pseudopotential: Minimum, Mass and Cutoff: a numerical check

```python
"""
Silicon bands from a local empirical pseudopotential, from Gamma to X.

Result under test: in a frozen plane-wave basis the conduction minimum is where
the mean momentum p_nn vanishes, and its inverse mass is
    m/m* = 1 + 4 T0 sum_j |p_nj|^2 / (E_n - E_j),   j different from n.
The minimum, the mass and the gap converge with the plane-wave cutoff.

Symbols: A lattice constant; wave vectors in units of 2 pi/A; T0 kinetic energy
of a free electron with wave vector 2 pi/A (eV); FORM symmetric form factors in
Ry, keyed by |G|^2; band 4 (counted from 0) is the lowest conduction band.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import minimize_scalar

A = 5.43e-10
RY = sc.value("Rydberg constant times hc in eV")
T0 = (sc.hbar * 2 * np.pi / A) ** 2 / (2 * sc.m_e) / sc.e
FORM = {3: -0.21, 8: 0.04, 11: 0.08}
BAND = 4
CENTRE = 0.85

span = np.arange(-11, 12)
cube = np.array(np.meshgrid(span, span, span, indexing="ij")).reshape(3, -1).T
parity = cube % 2
LATTICE = cube[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]


def on_axis(x):
    return np.array([x, 0.0, 0.0])


def waves(centre, cutoff):
    """Reciprocal vectors whose kinetic energy at 'centre' is below cutoff."""
    kinetic = T0 * ((LATTICE + centre) ** 2).sum(axis=1)
    return LATTICE[kinetic <= cutoff]


def potential(bra, ket, form=FORM):
    diff = bra[:, None, :] - ket[None, :, :]
    square = (diff ** 2).sum(axis=-1)
    matrix = np.zeros(square.shape)
    for key, value in form.items():
        matrix[square == key] = value * RY
    return matrix * np.cos(np.pi / 4 * diff.sum(axis=-1))


def hamiltonian(k, G, V):
    return V + np.diag(T0 * ((G + k) ** 2).sum(axis=1))


def levels(k, G, V):
    return eigvalsh(hamiltonian(k, G, V))


def momentum_analysis(k, G, V, axis=0):
    """Energy, slope, inverse mass, its separate terms, momenta, all levels."""
    energy, c = eigh(hamiltonian(k, G, V))
    p = c.T @ ((G + k)[:, axis] * c[:, BAND])
    others = np.arange(len(energy)) != BAND
    terms = np.zeros(len(energy))
    terms[others] = 4 * T0 * p[others] ** 2 / (energy[BAND] - energy[others])
    return energy[BAND], 2 * T0 * p[BAND], 1 + terms.sum(), terms, p, energy


def find_minimum(cutoff, form=FORM):
    G = waves(on_axis(CENTRE), cutoff)
    V = potential(G, G, form)
    x = CENTRE
    for _ in range(30):
        energy, slope, inverse = momentum_analysis(on_axis(x), G, V)[:3]
        step = -slope / (2 * T0 * inverse)
        x += step
        if abs(step) < 1e-9:
            break
    assert abs(step) < 1e-9 and inverse > 0 and 0.5 < x < 1.0
    return x, energy, 1 / inverse, G, V


def valence_top(cutoff, form=FORM):
    G = waves(on_axis(0.0), cutoff)
    return levels(on_axis(0.0), G, potential(G, G, form))[3]


# Convergence with cutoff: eigenvalues in nested bases can only fall.
table = []
for cutoff in (60, 80, 100, 150, 250, 400):
    x, energy, mass, G, V = find_minimum(cutoff)
    top = valence_top(cutoff)
    table.append((cutoff, len(G), energy, top, energy - top, x, mass))
    if cutoff == 250:
        x0, e0, ml, G0, V0, top0 = x, energy, mass, G, V, top
rows = np.array(table)
assert np.all(np.diff(rows[:, 2]) < 1e-9)
assert np.all(np.diff(rows[:, 3]) < 1e-9)
assert abs(rows[-1, 4] - rows[-2, 4]) < 1e-3
assert abs(rows[-1, 5] - rows[-2, 5]) < 1e-3
assert abs(rows[-1, 6] / rows[-2, 6] - 1) < 1e-3
k0 = on_axis(x0)

# Matrix elements against a real-space integral with one potential per atom.
Gs = waves(on_axis(CENTRE), 100)
Vs = potential(Gs, Gs)
es, cs = eigh(hamiltonian(k0, Gs, Vs))
c_band = cs[:, BAND]
primitive = np.array([[0, 0.5, 0.5], [0.5, 0, 0.5], [0.5, 0.5, 0]])
u = np.arange(16) / 16
cell = np.array(np.meshgrid(u, u, u, indexing="ij")).reshape(3, -1).T
r = cell @ primitive
V_real = np.zeros(len(r))
for atom in (np.full(3, 0.125), np.full(3, -0.125)):
    for key, value in FORM.items():
        shell = LATTICE[(LATTICE ** 2).sum(axis=1) == key]
        phases = 2 * np.pi * (r - atom) @ shell.T
        V_real += 0.5 * value * RY * np.cos(phases).sum(axis=1)
density = np.abs(np.exp(2j * np.pi * (r @ Gs.T)) @ c_band) ** 2
kinetic_mean = T0 * (c_band ** 2 @ ((Gs + k0) ** 2).sum(axis=1))
potential_mean = np.mean(density * V_real)
assert abs(density.mean() - 1) < 1e-10
assert abs(kinetic_mean + potential_mean - es[BAND]) < 1e-8

# Minimum by direct search, masses by five-point differences.
search = minimize_scalar(lambda x: levels(on_axis(x), G0, V0)[BAND],
                         bounds=(0.7, 0.95), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x - x0) < 2e-5  # flat minimum limits an energy search


def difference_inverse_mass(axis, h=0.004):
    direction = np.eye(3)[axis]
    e = [levels(k0 + j * h * direction, G0, V0)[BAND] for j in range(-2, 3)]
    second = np.dot([-1, 16, -30, 16, -1], e) / (12 * h * h)
    return second / (2 * T0)


_, _, inv_l, terms, p, energies = momentum_analysis(k0, G0, V0, 0)
inv_t = momentum_analysis(k0, G0, V0, 1)[2]
mt = 1 / inv_t
fd_l = 1 / difference_inverse_mass(0)
fd_t = 1 / difference_inverse_mass(1)
assert abs(fd_l / ml - 1) < 1e-4 and abs(fd_t / mt - 1) < 1e-4
assert mt > 0
assert abs(p[BAND + 1]) < 1e-6  # next band has another symmetry
lower, upper = terms[:BAND].sum(), terms[BAND + 1:].sum()

# Bands along the line, with a basis centred on each k.
path = np.linspace(0, 1, 21)
bands = []
for x in path:
    Gk = waves(on_axis(x), 250)
    bands.append(levels(on_axis(x), Gk, potential(Gk, Gk))[:6] - top0)
bands = np.array(bands)
assert np.argmax(bands[:, 3]) == 0
assert abs(path[np.argmin(bands[:, BAND])] - x0) <= 0.05
assert np.ptp(bands[0, 1:4]) < 1e-8
assert abs(bands[-1, 5] - bands[-1, 4]) < 1e-8
kL = np.full(3, 0.5)
GL = waves(kL, 250)
eL = levels(kL, GL, potential(GL, GL))[BAND]
assert eL > e0
x_height = bands[-1, BAND] + top0 - e0
assert x_height > 0

# Lowering by omitted waves: estimate against the actual change.
kc = on_axis(CENTRE)
big = waves(kc, 400)
e_big = levels(kc, big, potential(big, big))[BAND]
truncation = []
for cutoff in (100, 150):
    inner = waves(kc, cutoff)
    ei, ci = eigh(hamiltonian(kc, inner, potential(inner, inner)))
    kinetic = T0 * ((big + kc) ** 2).sum(axis=1)
    outer = big[kinetic > cutoff]
    drive = potential(outer, inner) @ ci[:, BAND]
    estimate = np.sum(drive ** 2 / (kinetic[kinetic > cutoff] - ei[BAND]))
    actual = ei[BAND] - e_big
    # Coupling among omitted waves is neglected: tens of percent at most.
    assert 0.6 < estimate / actual < 1.6
    truncation.append((cutoff, 1e3 * estimate, 1e3 * actual))

# Jump of the band when the basis is chosen anew at each k.
x_jump = 5 - np.sqrt(100 / T0 - 2)
before = waves(on_axis(x_jump - 1e-6), 100)
after = waves(on_axis(x_jump + 1e-6), 100)
Va = potential(after, after)
assert len(after) - len(before) == 4
jump = (levels(on_axis(x_jump), after, Va)[BAND]
        - levels(on_axis(x_jump), before, potential(before, before))[BAND])
assert jump < -1e-6
h = 0.02
frozen, renewed = [], []
for j in (-0.5, 0.5, 1.5):
    k = on_axis(x_jump + j * h)
    Gk = waves(k, 100)
    frozen.append(levels(k, after, Va)[BAND])
    renewed.append(levels(k, Gk, potential(Gk, Gk))[BAND])
inv_frozen = np.dot([1, -2, 1], frozen) / (2 * T0 * h * h)
inv_renewed = np.dot([1, -2, 1], renewed) / (2 * T0 * h * h)
assert inv_renewed > inv_frozen

# Rounding of the form factors, all sign combinations.
corners = []
for signs in itertools.product((-1, 1), repeat=3):
    form = {key: FORM[key] + 0.005 * s for key, s in zip(FORM, signs)}
    x, energy, mass = find_minimum(150, form)[:3]
    corners.append((energy - valence_top(150, form), x, mass))
low, high = np.min(corners, axis=0), np.max(corners, axis=0)

# Departure from the parabola at thermal energy.
kT = sc.k * 300 / sc.e
dx = np.sqrt(kT * ml / T0)
rise_in = levels(on_axis(x0 - dx), G0, V0)[BAND] - e0
rise_out = levels(on_axis(x0 + dx), G0, V0)[BAND] - e0

# Spin-orbit shift of a p-like triplet, from the L.S matrix.
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[i], pauli[i] / 2) for i in range(3))
ls = np.linalg.eigvalsh(LS)
so_split, thermal_shift = 0.04, 0.05
so_shift = so_split * ls[-1] / (ls[-1] - ls[0])

print(f"lattice constant = {A*1e10:.2f} angstrom; T0 = {T0:.4f} eV")
print("form factors (Ry), by |G|^2:", FORM)
print("bands 1-6 from valence top (eV), cutoff 250 eV:")
for i in (0, 5, 10, 15, 20):
    print(f" x={path[i]:.2f}:", " ".join(f"{b:8.3f}" for b in bands[i]))
print("cutoff eV, waves, E_min eV, E_top eV, gap eV, x0, m_l/m:")
for row in table:
    print(" %4d %4d %9.5f %9.5f %8.5f %8.5f %8.5f" % row)
print(f"results at 250 eV: gap = {e0-top0:.4f} eV, x0 = {x0:.5f}")
print(f"k0 = {x0*2*np.pi/(A*1e9):.4f} 1/nm")
print(f"x0 by energy search = {search.x:.5f}")
print(f"m_l/m: momentum sum {ml:.5f}, differences {fd_l:.5f}")
print(f"m_t/m: momentum sum {mt:.5f}, differences {fd_t:.5f}")
print(f"m/m_l = {inv_l:.5f} = 1 + lower {lower:.5f} + upper {upper:.5f}")
print(f"sixth band above fifth at k0 = {energies[5]-energies[4]:.4f} eV")
print(f"its |p_x| = {abs(p[5]):.1e} (2 pi/a)")
print(f"real-space check, cutoff 100 eV: kinetic {kinetic_mean:.5f} eV")
print(f" potential {potential_mean:.5f} eV, eigenvalue {es[BAND]:.5f} eV")
print(f"X above minimum = {1e3*x_height:.2f} meV")
print(f"L above minimum = {eL-e0:.4f} eV")
print("lowering by omitted waves at x=0.85: cutoff eV, estimate, actual meV")
for row in truncation:
    print(" %4d %10.4f %10.4f" % row)
print(f"renewed basis, cutoff 100 eV: jump at x = {x_jump:.5f}")
print(f" waves {len(before)} to {len(after)}, jump = {1e3*jump:.4f} meV")
print(f" m/m* across jump, step {h}: frozen {inv_frozen:.4f}")
print(f" m/m* across jump, step {h}: renewed {inv_renewed:.4f}")
print("form factors changed by +-0.005 Ry, cutoff 150 eV, ranges:")
print(f" gap {low[0]:.3f} to {high[0]:.3f} eV")
print(f" x0 {low[1]:.4f} to {high[1]:.4f}")
print(f" m_l/m {low[2]:.4f} to {high[2]:.4f}")
print(f"kT at 300 K = {1e3*kT:.3f} meV; parabola reaches it at dx = {dx:.5f}")
print(f" true rise: toward Gamma {1e3*rise_in:.3f} meV")
print(f" true rise: toward X {1e3*rise_out:.3f} meV")
print(f"spin-orbit splitting, rough input = {so_split:.2f} eV")
print(f" valence top rises by {1e3*so_shift:.1f} meV")
print(f"thermal gap reduction 0-300 K, rough input = {thermal_shift:.2f} eV")
print(f" share of computed gap = {100*thermal_shift/(e0-top0):.1f} percent")
print("verified")
```

It prints:

```
lattice constant = 5.43 angstrom; T0 = 5.1013 eV
form factors (Ry), by |G|^2: {3: -0.21, 8: 0.04, 11: 0.08}
bands 1-6 from valence top (eV), cutoff 250 eV:
 x=0.00:  -12.613   -0.000   -0.000    0.000    3.424    3.424
 x=0.25:  -12.334   -1.426   -0.810   -0.810    2.612    4.657
 x=0.50:  -11.504   -3.778   -1.964   -1.964    1.498    3.487
 x=0.75:  -10.151   -6.154   -2.739   -2.739    0.882    1.802
 x=1.00:   -8.333   -8.333   -3.006   -3.006    0.949    0.949
cutoff eV, waves, E_min eV, E_top eV, gap eV, x0, m_l/m:
   60   40  11.39121  10.59192  0.79930  0.85911  0.86203
   80   64  11.35322  10.58867  0.76455  0.85338  0.87322
  100   92  11.31262  10.54409  0.76853  0.85424  0.87201
  150  162  11.27806  10.45804  0.82002  0.85368  0.87313
  250  359  11.27757  10.45737  0.82020  0.85367  0.87326
  400  725  11.27755  10.45732  0.82024  0.85367  0.87327
results at 250 eV: gap = 0.8202 eV, x0 = 0.85367
k0 = 9.8780 1/nm
x0 by energy search = 0.85367
m_l/m: momentum sum 0.87326, differences 0.87326
m_t/m: momentum sum 0.18436, differences 0.18436
m/m_l = 1.14513 = 1 + lower 0.28428 + upper -0.13916
sixth band above fifth at k0 = 0.5267 eV
its |p_x| = 6.7e-14 (2 pi/a)
real-space check, cutoff 100 eV: kinetic 10.80298 eV
 potential 0.50964 eV, eigenvalue 11.31262 eV
X above minimum = 128.42 meV
L above minimum = 1.0557 eV
lowering by omitted waves at x=0.85: cutoff eV, estimate, actual meV
  100    34.0762    35.0913
  150     0.5031     0.5082
renewed basis, cutoff 100 eV: jump at x = 0.80444
 waves 88 to 92, jump = -2.4511 meV
 m/m* across jump, step 0.02: frozen 1.1216
 m/m* across jump, step 0.02: renewed 1.7114
form factors changed by +-0.005 Ry, cutoff 150 eV, ranges:
 gap 0.524 to 1.112 eV
 x0 0.8492 to 0.8583
 m_l/m 0.8608 to 0.8864
kT at 300 K = 25.852 meV; parabola reaches it at dx = 0.06652
 true rise: toward Gamma 25.533 meV
 true rise: toward X 26.167 meV
spin-orbit splitting, rough input = 0.04 eV
 valence top rises by 13.3 meV
thermal gap reduction 0-300 K, rough input = 0.05 eV
 share of computed gap = 6.1 percent
verified
```
